# Time-gating SAW-filter S21: separating transits and sizing the passband-edge error: a program that tests the result

```python
# RESULT UNDER TEST
# S21 of a two-transducer SAW filter is a power series in E = exp(-i 2 pi f tau):
# order 0 = electromagnetic feedthrough, order 1 = main transit, order 3 = triple
# transit. Windowed inverse transform + time gate isolates an order; the error on
# the main transit is the transform of what is cut plus what leaks in, and for a
# short gate it is concentrated at the passband edges.
# Symbols: f frequency (MHz), t time (us), admittances in mS, capacitance in pF,
# tau centre-to-centre delay, G transducer conductance at f0, GL load conductance,
# F normalised tap sum, p wave amplitude per volt, yc feedthrough admittance.
# Wave power is |amplitude|^2/2. "half" is the half-width of the gate at half height.
import numpy as np
from scipy.special import sici
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

f0, span, df, band = 100.0, 80.0, 0.05, 10.0
f = f0 - span / 2 + df * np.arange(1601)
nu = f - f0
mid_index = 800
tap_dt = 1 / (2 * f0)
tau = 2.0
GL, G1, G2, C1, C2, Cf = 20.0, 3.0, 3.0, 15.0, 15.0, 0.1
LENGTH = 8192
ROLL = 0.3
BETA = 6.0

n_long = np.arange(-150, 151)
weights1 = np.ones(11)
weights2 = np.sinc(band * n_long * tap_dt) * (0.54 + 0.46 * np.cos(np.pi * n_long / 150))


def signed_taps(weights):
    n = np.arange(len(weights)) - len(weights) // 2
    return n, (-1.0) ** n * weights / weights.sum()


def susceptance(cap):
    return 2j * np.pi * f * cap * 1e-3


def transducer(weights, G, cap):
    n, a = signed_taps(weights)
    F = (np.exp(-2j * np.pi * np.outer(f, n) * tap_dt) @ a).real
    R = np.correlate(a, a, "full")[len(a) - 1:]
    lag = np.arange(1, len(a))
    causal = R[0] + 2 * np.exp(-2j * np.pi * np.outer(f, lag) * tap_dt) @ R[1:]
    return F, G * causal + susceptance(cap)


F1, Y1 = transducer(weights1, G1, C1)
F2, Y2 = transducer(weights2, G2, C2)
p1, p2 = 1j * F1 * np.sqrt(G1 / 2), 1j * F2 * np.sqrt(G2 / 2)
yc = susceptance(Cf)


def port_voltages(delay, turn=1.0):
    """Nodal solution for a unit source voltage; turn rotates the acoustic phase."""
    E = np.exp(-2j * np.pi * f * delay) * turn
    A = np.empty((len(f), 2, 2), complex)
    A[:, 0, 0] = GL + Y1 + yc
    A[:, 1, 1] = GL + Y2 + yc
    A[:, 0, 1] = A[:, 1, 0] = -yc - 2 * p1 * p2 * E
    rhs = np.zeros((len(f), 2, 1), complex)
    rhs[:, 0, 0] = GL
    V = np.linalg.solve(A, rhs)[:, :, 0]
    return V[:, 0], V[:, 1], E


def transit_orders(delay):
    """Orders in E, found by rotating the acoustic phase of the full solution."""
    turns = np.exp(2j * np.pi * np.arange(16) / 16)
    stack = np.array([2 * port_voltages(delay, u)[1] for u in turns])
    return np.fft.fft(stack, axis=0) / 16


def gate(t, center, half, roll, period):
    d = np.abs((t - center + period / 2) % period - period / 2)
    x = np.clip((half + roll / 2 - d) / roll, 0, 1)
    return np.sin(np.pi * x / 2) ** 2


def time_trace(data, step=df, beta=BETA):
    W = np.kaiser(len(data), beta)
    t = np.arange(LENGTH) / (LENGTH * step)
    return t, np.fft.ifft(W * data, LENGTH) * LENGTH / W.sum()


def gated(data, center, half, step=df, beta=BETA, roll=ROLL):
    W = np.kaiser(len(data), beta)
    t, trace = time_trace(data, step, beta)
    g = gate(t, center, half, roll, 1 / step)
    return np.fft.fft(trace * g)[:len(data)] * W.sum() / LENGTH / W


def dB(x):
    return 20 * np.log10(np.abs(x))


def band_edge(data, side):
    """Frequency where the magnitude is 3 dB below its value at f0."""
    curve = np.abs(data) / abs(data[mid_index]) - 10 ** (-3 / 20)
    i = mid_index
    while curve[i] > 0:
        i += side
    lo, hi = sorted((f[i], f[i - side]))
    return brentq(CubicSpline(f, curve), lo, hi)


# ---- the device: power balance and causal admittance
V1, V2, E = port_voltages(tau)
S21 = 2 * V2
left_wave = p1 * V1 + p2 * V2 * E
right_wave = p2 * V2 + p1 * V1 * E
power = abs(2 * V1 - 1) ** 2 + abs(S21) ** 2
power = power + 4 * (abs(left_wave) ** 2 + abs(right_wave) ** 2) / GL
power_defect = np.max(abs(power - 1))
assert power_defect < 1e-9
assert np.max(abs(Y2.real - G2 * F2 ** 2)) < 1e-9

# ---- transit orders: phase-rotated full solution against the expansion
orders = transit_orders(tau)
feed, main, cross, triple = orders[0], orders[1], orders[2], orders[3]
P = (GL + Y1 + yc) * (GL + Y2 + yc)
kappa = 2 * p1 * p2
leading = [2 * GL * yc / P, 2 * GL * kappa * E / P,
           6 * GL * yc * kappa ** 2 * E ** 2 / P ** 2,
           2 * GL * kappa ** 3 * E ** 3 / P ** 2]
for found, formula in zip(orders[:4], leading):
    assert np.max(abs(found - formula)) < 1e-3 * np.max(abs(found))
M0 = abs(main[mid_index])
loss = -dB(M0)
suppression = -dB(triple[mid_index] / main[mid_index])
circuit_term = dB(P[mid_index] / GL ** 2)
# the amplitude ratio |triple/main| is |main|^2 |P| / (4 GL^2)
assert abs(suppression - (2 * loss + dB(4) - circuit_term)) < 0.01

# ---- earliest arrivals
duration = (len(weights1) + len(weights2) - 2) * tap_dt
for order, part in ((1, main), (3, triple)):
    t, trace = time_trace(part)
    early = t < order * (tau - duration / 2) - 0.05
    assert np.max(abs(trace[early])) < 1e-3 * np.max(abs(trace))

# ---- window: sidelobe floor of a flat response, and loss at a sweep end
flat = np.ones(len(f), complex)
floors = []
for beta in (0.0, BETA):
    t, trace = time_trace(flat, beta=beta)
    floors.append(np.max(abs(trace[(t > 1) & (t < 3)])))
assert floors[1] < 0.1 * floors[0]
end_value = abs(gated(E, tau, 1.5, beta=0.0)[0])
end_formula = 0.5 * (1 + 2 * 1.5 * df)
assert abs(end_value - end_formula) < 2e-3

# ---- edge law for a brick-wall band and a rectangular gate
half_band = band / 2 + df / 2
brick = np.where(abs(nu) < half_band, 1.0, 0.0) * E
brick_out = gated(brick, tau, 0.5, beta=0.0, roll=1e-9) / E
law = (sici(2 * np.pi * (half_band + nu) * 0.5)[0]
       + sici(2 * np.pi * (half_band - nu) * 0.5)[0]) / np.pi
near = abs(nu) < 10
brick_difference = np.max(abs(brick_out - law)[near])
assert brick_difference < 0.01

# ---- gating acts on the tap set of the unloaded filter
unloaded = F1 * F2 * E
taps = np.convolve(signed_taps(weights1)[1], signed_taps(weights2)[1])
n = np.arange(len(taps)) - len(taps) // 2
kept = taps * gate(n * tap_dt, 0.0, 0.5, ROLL, 1 / df)
predicted = (np.exp(-2j * np.pi * np.outer(f, n) * tap_dt) @ kept) * E
cut_true = gated(unloaded, tau, 0.5) - unloaded
cut_taps = predicted - unloaded
zone8 = abs(nu) < 8
tap_mismatch = np.max(abs(cut_true - cut_taps)[zone8]) / np.max(abs(cut_true)[zone8])
assert tap_mismatch < 0.1

# ---- locate the main echo in the data and scan the gate
t, trace = time_trace(S21)
center = t[np.argmax(abs(trace))]
assert abs(center - tau) < 0.05
edges = [band_edge(main, -1), band_edge(main, +1)]
edge_zone = (abs(f - edges[0]) <= 1) | (abs(f - edges[1]) <= 1)
mid_zone = abs(nu) <= 2


def worst(error, zone, reference=M0):
    return 100 * np.max(abs(error[zone])) / reference


def edge_dB_error(data):
    ratio = [CubicSpline(f, abs(data))(e) / CubicSpline(f, abs(main))(e) for e in edges]
    return dB(np.array(ratio))


rows = []
for half in (0.3, 0.5, 0.7, 0.9, 1.2, 1.5, 2.2):
    out = gated(S21, center, half)
    cut = gated(main, center, half) - main
    leak = gated(S21 - main, center, half)
    shift = [1e3 * (band_edge(out, s) - e) for s, e in zip((-1, 1), edges)]
    rows.append((half, worst(cut, edge_zone), worst(leak, edge_zone),
                 worst(out - main, edge_zone), worst(out - main, mid_zone),
                 *edge_dB_error(out), *shift))
table = {row[0]: row for row in rows}
assert table[0.5][3] > 2 * table[0.5][4]
assert table[2.2][2] > 3 * table[1.5][2]

scan = np.arange(0.3, 2.45, 0.1)
totals = [worst(gated(S21, center, h) - main, edge_zone) for h in scan]
best = int(np.argmin(totals))
assert 0 < best < len(scan) - 1
best_half = scan[best]

# ---- short acoustic path: the nearby feedthrough limits the gate width
short_tau = 0.85
short_main = transit_orders(short_tau)[1]
short_data = 2 * port_voltages(short_tau)[1]
t, trace = time_trace(short_data)
short_center = t[np.argmax(abs(trace))]
short_totals = [worst(gated(short_data, short_center, h) - short_main, edge_zone,
                      abs(short_main[mid_index])) for h in scan]
assert min(short_totals) > totals[best]

# ---- coarse sampling folds the triple transit onto the main transit
coarse_out = gated(S21[::5], center, 1.5, step=5 * df)
coarse_mid = abs(nu[::5]) < 2
fold_ratio = np.median((abs(coarse_out - main[::5]) / abs(triple[::5]))[coarse_mid])
assert abs(fold_ratio - 1) < 0.1

# ---- recovery of feedthrough and triple transit
feed_out = gated(S21, 0.0, 0.9)
triple_out = gated(S21, 3 * center, 1.4)
inner = abs(nu) < 3
feed_error = np.max(abs(feed_out / feed - 1)[inner])
triple_error = np.max(abs(triple_out / triple - 1)[inner])
assert feed_error < 0.03 and triple_error < 0.03

# ---- white noise after gating
rng = np.random.default_rng(1)
noise_power = 0.0
for _ in range(200):
    noise = (rng.normal(size=len(f)) + 1j * rng.normal(size=len(f))) / np.sqrt(2)
    noise_power += np.mean(abs(gated(noise, center, 1.5)[abs(nu) < 5]) ** 2) / 200
noise_factor = np.sqrt(noise_power)
noise_formula = np.sqrt((2 * 1.5 - ROLL / 4) * df)
assert abs(noise_factor / noise_formula - 1) < 0.05

# ---- neglected effects, from rough material values
# The 1 % echo at bulk_time is flat in frequency and only tests the gate. A real
# 7000 m/s bulk wave is in step with the fingers only near 176 MHz, so this filter
# suppresses it strongly in band; a 4100 m/s wave is in step near 103 MHz and
# arrives near 1.94 us.
velocity, drift_ppm, loss_rate, aperture = 3980.0, 75.0, 0.03, 2.0
fast_bulk, slow_bulk = 7000.0, 4100.0
path = velocity * tau * 1e-3
wavelength = velocity / f0
tilted = main * f / f0
tilt_error = worst(gated(tilted, center, 0.5) - tilted, edge_zone)
bulk_time = path * 1e3 / fast_bulk
bulk = 0.01 * M0 * np.exp(-2j * np.pi * f * bulk_time)
bulk_left = worst(gated(bulk, center, best_half), edge_zone)

print(f"sweep {f[0]:.0f} to {f[-1]:.0f} MHz, step {df} MHz, {len(f)} points")
print(f"time period {1/df:.1f} us, padded length {LENGTH}, Kaiser beta {BETA}")
print(f"design band {band} MHz, delay {tau} us, gate roll {ROLL} us")
print(f"GL {GL} mS, G1 {G1} mS, G2 {G2} mS, C1 {C1} pF, C2 {C2} pF, Cf {Cf} pF")
print(f"taps {len(weights1)} and {len(weights2)}, spacing {1e3*tap_dt:.1f} ns")
print(f"main tap duration T {duration:.3f} us")
print(f"earliest main {tau-duration/2:.3f} us, triple {3*(tau-duration/2):.3f} us")
print(f"earliest cross term {2*(tau-duration/2):.3f} us")
print(f"latest unloaded main {tau+duration/2:.3f} us")
print(f"power balance defect {power_defect:.1e}")
print(f"levels at f0: feedthrough {dB(feed[mid_index]):.2f} dB, main {-loss:.2f} dB")
print(f"levels at f0: cross {dB(cross[mid_index]):.2f} dB, triple {dB(triple[mid_index]):.2f} dB")
print(f"triple suppression {suppression:.2f} dB, 2*loss+12.04 = {2*loss+dB(4):.2f} dB")
print(f"circuit correction {circuit_term:.2f} dB")
print(f"flat-response floor 1-3 us: no window {dB(floors[0]):.1f} dB, Kaiser {dB(floors[1]):.1f} dB")
print(f"sweep-end value, no window {end_value:.4f}, formula {end_formula:.4f}")
print(f"brick-wall law: largest difference {brick_difference:.4f}")
print(f"tap picture: mismatch {100*tap_mismatch:.1f} % of largest cut error")
print(f"main echo found at {center:.4f} us")
print(f"true 3 dB edges {edges[0]:.4f} and {edges[1]:.4f} MHz")
print("errors in % of main at f0; edge zone = within 1 MHz of an edge")
print("half us | cut % | leak % | total % | midband % (within 2 MHz of f0)")
for r in rows:
    print(f"{r[0]:.1f} | {r[1]:.3f} | {r[2]:.3f} | {r[3]:.3f} | {r[4]:.3f}")
print("half us | dB error at low, high edge | shift low, high kHz")
for r in rows:
    print(f"{r[0]:.1f} | {r[5]:.4f}, {r[6]:.4f} | {r[7]:.2f}, {r[8]:.2f}")
print(f"ungated edge-zone error {worst(S21-main, edge_zone):.3f} %")
print(f"best half-width {best_half:.1f} us, edge-zone error {totals[best]:.4f} %")
no_window = worst(gated(S21, center, best_half, beta=0.0) - main, edge_zone)
print(f"same gate without window: edge-zone error {no_window:.4f} %")
print(f"smearing width 1/(2a) for a = 0.5 us: {1/(2*0.5):.2f} MHz")
print(f"short path {short_tau} us: best half {scan[int(np.argmin(short_totals))]:.1f} us, error {min(short_totals):.3f} %")
print(f"step {5*df:.2f} MHz, period {1/(5*df):.1f} us: error/triple {fold_ratio:.3f}")
print(f"recovery error within 3 MHz: feed {100*feed_error:.2f} %, triple {100*triple_error:.2f} %")
print(f"noise factor, half 1.5 us: {noise_factor:.4f}, formula {noise_formula:.4f}")
print(f"rough velocity {velocity:.0f} m/s: path {path:.2f} mm, wavelength {wavelength:.1f} um")
print(f"edge drift at rough {drift_ppm:.0f} ppm/K: {drift_ppm*f0*1e-3:.1f} kHz/K")
print(f"rough loss {loss_rate} dB/us: main {loss_rate*tau:.2f} dB, triple {3*loss_rate*tau:.2f} dB")
print(f"aperture {aperture} mm: near field {aperture**2/(wavelength*1e-3):.0f} mm, triple path {3*path:.1f} mm")
print(f"factor f/f0: tilt {dB(edges[1]/edges[0]):.2f} dB edge to edge")
print(f"cut error at half 0.5 us with factor {tilt_error:.3f} %, without {table[0.5][1]:.3f} %")
print(f"bulk arrivals, rough {fast_bulk:.0f} to {slow_bulk:.0f} m/s: {bulk_time:.2f} to {path*1e3/slow_bulk:.2f} us")
print(f"1 % test echo, flat in frequency, at {bulk_time:.2f} us: {bulk_left:.3f} % left by best gate")
print("all good")
```

Printed output:

```
sweep 60 to 140 MHz, step 0.05 MHz, 1601 points
time period 20.0 us, padded length 8192, Kaiser beta 6.0
design band 10.0 MHz, delay 2.0 us, gate roll 0.3 us
GL 20.0 mS, G1 3.0 mS, G2 3.0 mS, C1 15.0 pF, C2 15.0 pF, Cf 0.1 pF
taps 11 and 301, spacing 5.0 ns
main tap duration T 1.550 us
earliest main 1.225 us, triple 3.675 us
earliest cross term 2.450 us
latest unloaded main 2.775 us
power balance defect 1.6e-15
levels at f0: feedthrough -47.83 dB, main -14.25 dB
levels at f0: cross -75.04 dB, triple -51.00 dB
triple suppression 36.75 dB, 2*loss+12.04 = 40.54 dB
circuit correction 3.79 dB
flat-response floor 1-3 us: no window -48.0 dB, Kaiser -78.6 dB
sweep-end value, no window 0.5750, formula 0.5750
brick-wall law: largest difference 0.0002
tap picture: mismatch 2.5 % of largest cut error
main echo found at 1.9946 us
true 3 dB edges 95.4008 and 104.7640 MHz
errors in % of main at f0; edge zone = within 1 MHz of an edge
half us | cut % | leak % | total % | midband % (within 2 MHz of f0)
0.3 | 11.028 | 0.000 | 11.028 | 0.737
0.5 | 3.029 | 0.000 | 3.030 | 0.383
0.7 | 0.592 | 0.000 | 0.592 | 0.139
0.9 | 0.110 | 0.000 | 0.109 | 0.016
1.2 | 0.016 | 0.004 | 0.019 | 0.003
1.5 | 0.002 | 0.022 | 0.023 | 0.003
2.2 | 0.000 | 2.707 | 2.707 | 2.264
half us | dB error at low, high edge | shift low, high kHz
0.3 | -0.9973, -1.0109 | 182.07, -158.10
0.5 | -0.2396, -0.3290 | 36.84, -40.18
0.7 | -0.0165, -0.0699 | 2.52, -8.13
0.9 | 0.0053, -0.0110 | -0.83, -1.30
1.2 | 0.0009, -0.0015 | -0.15, -0.17
1.5 | 0.0009, -0.0027 | -0.15, -0.32
2.2 | -0.2320, -0.0458 | 29.90, -3.42
ungated edge-zone error 3.536 %
best half-width 1.3 us, edge-zone error 0.0148 %
same gate without window: edge-zone error 0.0147 %
smearing width 1/(2a) for a = 0.5 us: 1.00 MHz
short path 0.85 us: best half 0.7 us, error 0.568 %
step 0.25 MHz, period 4.0 us: error/triple 1.010
recovery error within 3 MHz: feed 0.02 %, triple 0.04 %
noise factor, half 1.5 us: 0.3832, formula 0.3824
rough velocity 3980 m/s: path 7.96 mm, wavelength 39.8 um
edge drift at rough 75 ppm/K: 7.5 kHz/K
rough loss 0.03 dB/us: main 0.06 dB, triple 0.18 dB
aperture 2.0 mm: near field 101 mm, triple path 23.9 mm
factor f/f0: tilt 0.81 dB edge to edge
cut error at half 0.5 us with factor 3.182 %, without 3.029 %
bulk arrivals, rough 7000 to 4100 m/s: 1.14 to 1.94 us
1 % test echo, flat in frequency, at 1.14 us: 1.000 % left by best gate
all good
```
